# The G0W0 plasmaron as an eigenstate of a truncated one-plasmon matrix: verification in Python

```python
# Under test: at k=0 the G0W0 Dyson equation of the electron gas has a sharp root below the plasmon
# edge (plasmaron); it comes from truncation at one plasmon and is absent in the cumulant.
# Hartree units; w = removal energy from the free band bottom; kF, eF, wp = Fermi momentum, Fermi
# energy, plasma frequency; wq = plasmon-pole dispersion, Om = wq - q^2/2; Delta = Sigma(kF,eF);
# beta = |Im Sigma|/pi; C(t) = int beta (exp(-iet)+iet-1)/e^2 de; winv = 1/eps - 1;
# G2 = total squared hole-plasmon coupling, f = Pauli-allowed fraction of two-plasmon states:
# for flat plasmon energy O the satellite centroid is O + 2(1-f) G2/O below the quasiparticle (QP).
import numpy as np, itertools as it, math
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants
pi = np.pi; eV = physical_constants['Hartree energy in eV'][0]
def gl(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n); return a+(b-a)*(x+1)/2, w*(b-a)/2
def cumA(w, e, wt, shift, sig, T, dt):
    t = np.arange(0, T, dt); et = np.outer(t, e)
    f = np.exp((np.exp(-1j*et)+1j*et-1) @ (wt/e**2)-sig**2*t**2/2)*dt; f[0] /= 2
    return (np.exp(1j*np.outer(w-shift, t)) @ f).real/pi

# ---------- one boson mode ----------
O, g2 = 1.0, 0.5
def Hm(N, g2=g2):
    o = np.sqrt(g2*np.arange(1, N+1)); return np.diag(-O*np.arange(N+1.))+np.diag(o, 1)+np.diag(o, -1)
E1, V1 = np.linalg.eigh(Hm(1)); Ex, Vx = np.linalg.eigh(Hm(40))
assert abs(E1[1]-E1[0]-math.sqrt(O*O+4*g2)) < 1e-12
for n in range(5):
    assert abs(Ex[-1-n]-(g2/O-n*O)) < 1e-10
    assert abs(Vx[0, -1-n]**2-math.exp(-g2/O**2)*(g2/O**2)**n/math.factorial(n)) < 1e-10
mom = lambda N, k: np.linalg.matrix_power(Hm(N), k)[0, 0]
assert all(abs(mom(1, k)-mom(40, k)) < 1e-12 for k in (1, 2, 3))
assert abs(mom(40, 4)-mom(1, 4)-2*g2**2) < 1e-12
xa = brentq(lambda x: x+g2/O-g2/(x+O), -9, -O-1e-9); assert abs(-xa-O-g2/O) < 1e-10
s = 1e-4  # weak coupling: second-order shift of the one-boson level
assert abs((np.linalg.eigvalsh(Hm(1, s))[0]+O)/s+1/O) < 1e-3
assert abs((np.linalg.eigvalsh(Hm(2, s))[1]+O)/s-1/O) < 1e-3
print(f"one mode: Omega = {O}, g^2 = {g2} (energies in units of Omega)")
print(f"one mode GW: roots {E1[1]:.4f} {E1[0]:.4f}, weights {V1[0,1]**2:.4f} {V1[0,0]**2:.4f}")
print(f"one mode GW splitting {E1[1]-E1[0]:.4f}, with G0 at the QP level {-xa:.4f}")
print("one mode exact levels", np.round(Ex[::-1][:4], 4), "weights", np.round(Vx[0, ::-1][:4]**2, 4))
print(f"fourth moment: GW {mom(1,4):.4f}, exact {mom(40,4):.4f}")
last = (0, 1)
for N in (1, 2, 4):
    E, V = np.linalg.eigh(Hm(N)); assert E[0] < last[0] and V[0, 0]**2 < last[1]; last = (E[0], V[0, 0]**2)
    print(f"cutoff {N} bosons: extreme level {E[0]:.4f}, weight {V[0,0]**2:.5f}, first gap {E[-1]-E[-2]:.4f}")

# ---------- electron gas ----------
def gas(rs): return (9*pi/4)**(1/3)/rs, math.sqrt(3/rs**3)
for r, mono in ((4.0, True), (0.55, True), (0.45, False)):
    k, p = gas(r); q = np.linspace(0, k, 400)
    assert bool(np.all(np.diff(np.sqrt(p*p+k*k*q*q/3+q**4/4)-q*q/2) < 0)) == mono == (p > k*k/3)
rs = 4.0; kF, wp = gas(rs); eF = kF**2/2; Sx0, SxF = -2*kF/pi, -kF/pi
wq = lambda q: np.sqrt(wp**2+kF**2*q*q/3+q**4/4)
Om = lambda q: wq(q)-q*q/2
print(f"rs = {rs} bohr, kF = {kF:.5f} 1/bohr, eF = {eF:.5f} Ha, wp = {wp:.5f} Ha = {wp*eV:.3f} eV")
print(f"wp/eF = {wp/eF:.4f}, Sigma_x(0) = {Sx0:.5f} Ha, Sigma_x(kF) = {SxF:.5f} Ha")
def pf(y):
    y = np.asarray(y, complex); out = np.empty_like(y); big = abs(y) > 5
    r = 1/y[big]; acc = np.zeros_like(r)
    for n in range(12, -1, -1): acc = acc*(r*r)+4/((2*n+1)*(2*n+3))
    out[big] = r*acc; u = y[~big]; out[~big] = (1-u*u)*np.log((u+1)/(u-1))+2*u
    return out
def Lind(q, z):  # minus chi0 over the density of states kF/pi^2
    a = q/(2*kF); w = z/(q*kF); return (pf(a-w)+pf(a+w))/(8*a)
for q0, xi0 in ((0.7*kF, 0.1), (0.05*kF, 0.3)):
    D = lambda m, k: k*q0*m+q0*q0/2
    ref = dblquad(lambda m, k: k*k*D(m, k)/(D(m, k)**2+xi0**2), 0, kF, -1, 1, epsabs=1e-13)[0]/kF
    assert abs(Lind(np.array([q0]), 1j*xi0)[0].real/ref-1) < 1e-6
def winv_rpa(q, z):
    x = 4*kF/(pi*q*q)*Lind(q, z); return -x/(1+x)
winv_pp = lambda q, z: wp**2/(z*z-wq(q)**2)
qa, wa = gl(0, kF, 60); qb, wb = gl(kF, 2*kF, 40); tt, wt_ = gl(0, 1, 40)
qs = np.r_[qa, qb, 2*kF/tt][:, None]; ws = np.r_[wa, wb, 2*kF*wt_/tt**2]
ls = np.linspace(math.log(1e-12), math.log(1e9), 700); xi = np.exp(ls)[None, :]; dxi = xi*(ls[1]-ls[0])
def contour(winv):
    W = winv(qs, 1j*xi).real*dxi
    def S0(w):  # k=0, w<=0
        x = qs**2/2-w
        return 2/pi*(ws @ (W*x/(x*x+xi**2)).sum(1)/pi-wa @ winv(qa, qa**2/2-w+1e-15j))
    ker = np.log1p(2*qs**3*kF/((qs**2/2-qs*kF)**2+xi**2))/(4*kF*qs)
    return S0, 2/pi*ws @ (W*ker).sum(1)/pi

# plasmon-pole model
Sh = lambda w, n=1, **o: wp**2/pi*quad(lambda q: 1/(wq(q)*(w+Om(q))**n), 0, kF, limit=400, **o)[0]
Sp = lambda w, n=1: wp**2/pi*quad(lambda q: 1/(wq(q)*(w-q*q/2-wq(q))**n), kF, np.inf)[0]
fF = lambda q: -np.log((wq(q)+q*q/2+q*kF)/(wq(q)+abs(q*q/2-q*kF)))/(2*kF*q*wq(q))
ScF = wp**2/pi*(quad(fF, 0, 2*kF)[0]+quad(fF, 2*kF, np.inf)[0])
S0p, ScFp = contour(winv_pp)
assert abs(ScF-ScFp) < 2e-5
for w in (0.0, -0.3): assert abs(S0p(w).real-Sh(w)-Sp(w)) < 2e-5
a = 0.5-kF**2/(6*wp); s = 1e-7; q1 = math.sqrt(s/a)
ratio = Sh(-wp-s, points=[q1, 10*q1, 100*q1])/(-wp/(2*math.sqrt(a*s))); assert abs(ratio-1) < 5e-3
st = Sx0-SxF-ScF
F = lambda w: w-st-Sh(w)-Sp(w)
wpl, wqp = brentq(F, -1, -wp-0.01), brentq(F, -0.1, 0.2)
Zpl, Zqp = [1/(1+Sh(w, 2)+Sp(w, 2)) for w in (wpl, wqp)]
qh, wh = gl(0, kF, 200); t2, w2 = gl(0, 1, 200); qp = kF/t2
e = np.r_[-Om(qh), qp**2/2+wq(qp)]; c = np.sqrt(wp**2/pi*np.r_[wh/wq(qh), kF*w2/t2**2/wq(qp)])
H = np.diag(np.r_[st, e]); H[0, 1:] = c; H[1:, 0] = c; E, V = np.linalg.eigh(H)
assert abs(E[0]-wpl) < 1e-5 and abs(V[0, 0]**2-Zpl) < 1e-4
assert abs(E[200]-wqp) < 1e-5 and abs(V[0, 200]**2-Zqp) < 1e-4
print(f"PP: a = {a:.5f}, edge-law ratio at s = 1e-7 Ha: {ratio:.4f}")
print(f"PP: hole band from {-wp:.5f} to {-Om(kF):.5f} Ha, its weight {(c[:200]**2).sum():.5f} Ha^2")
print(f"PP: Delta = {SxF+ScF:.5f} Ha, static level Sigma_x(0)-Delta = {st:.5f} Ha")
print(f"PP: at plasmaron Sigma_h = {Sh(wpl):.5f} Ha, Sigma_p = {Sp(wpl):.5f} Ha")
print(f"PP: QP {wqp:.5f} Ha, Z = {Zqp:.4f}; plasmaron {wpl:.5f} Ha, Z = {Zpl:.4f}")
print(f"PP: continuum weight {1-V[0,0]**2-V[0,200]**2:.4f}")
print(f"PP: separation {wqp-wpl:.5f} Ha = {(wqp-wpl)/wp:.3f} wp = {(wqp-wpl)*eV:.2f} eV")

# hole plus plasmons, many-body diagonalization
# mode 'free': no cross recoil, no Pauli limit; 'recoil': both; 'flat': Pauli limit, every plasmon costs wp
def lanczos(qv, om, g, nmax, mode, steps=300):
    M = len(g); prev = np.array([0]); off = 0; dg = [np.zeros(1)]; R = []; Cc = []; Vv = []
    for n in range(1, nmax+1):
        S = np.fromiter(it.chain.from_iterable(it.combinations_with_replacement(range(M), n)), np.int64).reshape(-1, n)
        if mode == 'free': d = ((qv**2).sum(1)/2-om)[S].sum(1)
        else:
            Q2 = (sum(qv[S[:, j]] for j in range(n))**2).sum(1); ok = Q2 < kF**2*(1+1e-9)
            S = S[ok]; d = Q2[ok]/2-om[S].sum(1) if mode == 'recoil' else np.full(len(S), -n*wp)
        new = off+len(prev); pw = (M+1)**np.arange(n-1, -1, -1)
        for j in range(n):
            key = ((np.delete(S, j, 1)+1)*pw[1:]).sum(1)
            i = np.minimum(np.searchsorted(prev, key), len(prev)-1); ok = prev[i] == key
            val = g[S[:, j]]/np.sqrt((S == S[:, j:j+1]).sum(1))
            R.append(off+i[ok]); Cc.append(new+np.nonzero(ok)[0]); Vv.append(val[ok])
        dg.append(d); off = new; prev = ((S+1)*pw).sum(1)
    d = np.concatenate(dg); N = len(d)
    U = coo_matrix((np.concatenate(Vv), (np.concatenate(R), np.concatenate(Cc))), shape=(N, N)).tocsr()
    Hs = (U+U.T+diags(d)).tocsr(); v = np.zeros(N); v[0] = 1; v0 = np.zeros(N); b = 0; al = []; be = []
    for _ in range(steps):
        u = Hs @ v-b*v0; al.append(u @ v); u -= al[-1]*v; b = np.linalg.norm(u)
        if b < 1e-10: break
        be.append(b); v0, v = v, u/b
    E, V = eigh_tridiagonal(np.array(al), np.array(be[:len(al)-1])); return E, V[0]**2, N
sig = 0.05*wp; wg = np.arange(-1.2, 0.3, 0.002)
br = lambda E, Z: np.exp(-(wg[:, None]-E)**2/(2*sig**2)) @ Z/(sig*math.sqrt(2*pi))
def sat(w, A, E0, hi):  # main peak below the QP; weight and centroid between 0.5 and hi (units of wp)
    m = w < E0-0.5*wp; m1 = m & (w > E0-hi*wp)
    return (E0-w[m][np.argmax(A[m])])/wp, A[m1].sum()*(w[1]-w[0]), (E0-(w*A)[m1].sum()/A[m1].sum())/wp
r1, u1 = gl(0, kF, 4); r2, u2 = gl(kF, 2*kF, 2); gr = wp**2/pi*u1/wq(r1)
Ei, Zi, _ = lanczos(np.outer(r1, [0, 0, 1.]), wq(r1), np.sqrt(gr), 10, 'free')
Ac = cumA(wg, -Om(r1), gr, 0, sig, 6/sig, 0.5); L1 = abs(Ac-br(Ei, Zi)).sum()*0.002; assert L1 < 2e-3
rr, uu = np.r_[r1, r2], np.r_[u1, u2]; dirs = np.r_[np.eye(3), -np.eye(3)]
qv = (rr[:, None, None]*dirs).reshape(-1, 3); om = np.repeat(wq(rr), 6)
g = np.repeat(np.sqrt(wp**2/pi*uu/wq(rr)/6), 6); res = {n: lanczos(qv, om, g, n, 'recoil') for n in (1, 4, 5)}
assert abs(res[1][0][0]-brentq(lambda w: w-Sh(w), -1, -wp-0.01)) < 5e-4
assert abs(res[4][0][-1]-res[5][0][-1]) < 0.02*wp
P = (((qv[:, None]+qv[None, :])**2).sum(2) < kF**2*(1+1e-9))*1.0
gin = g**2*((qv**2).sum(1) < kF**2); G2 = gin.sum(); f = (gin @ P @ g**2+gin @ P @ gin)/(2*G2**2)
lam = 1e-4; E, Z, _ = lanczos(qv, om, g*math.sqrt(lam), 3, 'flat'); m = abs(E+wp) < wp/2
slope = (E[-1]-(E*Z)[m].sum()/Z[m].sum()-wp)/lam
assert abs(slope/(2*(1-f)*G2/wp)-1) < 5e-3
Obar = (gr/Om(r1)).sum()/(gr/Om(r1)**2).sum(); est = (Obar+2*(1-f)*(gr/Om(r1)).sum())/wp
print(f"hole model (Gaussian sigma {sig:.5f} Ha): L1(cumulant - exact, no cross recoil) = {L1:.1e}")
dc, zc, cc = sat(wg, Ac, Ei[-1], 1.6)
print(f"  cumulant: QP {Ei[-1]:.4f} Ha, mean plasmon number {(gr/Om(r1)**2).sum():.4f}")
print(f"  cumulant: peak {dc:.3f} wp below QP; in 0.5-1.6 wp weight {zc:.3f}, centroid {cc:.3f} wp")
print(f"  one plasmon: extreme root {res[1][0][0]:.4f} Ha, weight {res[1][1][0]:.4f}")
print(f"  Pauli: G2 = {G2:.5f} Ha^2, f = {f:.4f}")
print(f"  flat shift per unit coupling scale: Lanczos {slope:.5f} Ha, formula {2*(1-f)*G2/wp:.5f} Ha")
print(f"  mean Omega {Obar/wp:.3f} wp, second-order estimate of centroid {est:.3f} wp")
o = {}
for n in (1, 4, 5):
    E, Z, N = res[n]; o[n] = sat(wg, br(E, Z), E[-1], 1.6)
    print(f"  recoil, max {n} plasmons, {N} states: QP {E[-1]:.4f} Ha, peak {o[n][0]:.3f} wp below QP")
    print(f"    in 0.5-1.6 wp: weight {o[n][1]:.3f}, centroid {o[n][2]:.3f} wp")
print(f"  remaining share of the one-plasmon excess (peaks): {(o[5][0]-dc)/(o[1][0]-dc):.2f}")
assert o[1][0] > 1.5 and o[1][1] < 0.05
assert o[5][0] < (dc+o[1][0])/2 and o[4][1] > 0.2 and o[5][1] > 0.2
assert abs(o[4][2]-o[5][2]) < 0.05 and abs(o[5][2]-est) < 0.15 and o[5][2] > cc+0.1

# full RPA
S0, ScFr = contour(winv_rpa); sr = Sx0-SxF-ScFr
qc = brentq(lambda q: 1+4*kF/(pi*q*q)*Lind(np.array([q]), (q*kF+q*q/2)*(1+1e-10))[0].real, 0.2*kF, 2*kF)
wl = np.linspace(-6*eF, -2.001*eF, 60)[None, :]; qq = qa[:, None]
eps = 1+4*kF/(pi*qq**2)*Lind(qq, qq**2/2-wl+1e-15j)
assert qc < kF and eps.real.min() > 0 and abs(eps.imag).max() < 1e-9 and abs(S0(-1.9*eF).imag) > 1e-5
wr = brentq(lambda w: w-sr-S0(w).real, -6*eF, -2.05*eF); h = 1e-4
Zr = 1/(1-(S0(wr+h)-S0(wr-h)).real/(2*h)); on = sr+S0(0.0)
assert 0 < Zr < 1 and abs(S0(wr).imag) < 1e-10
eta = 0.003; mid = (np.arange(500)+0.5)/500
eh = np.arange(-0.7005, eF, 0.001); ep = np.r_[np.arange(eF+0.001, 1, 0.002), np.geomspace(1, 9, 150)]
def beta(e, lo, hi):
    q = lo[:, None]+(hi-lo)[:, None]*mid
    return -2/pi**2*winv_rpa(q, abs(q*q/2-e[:, None])+1j*eta).imag.mean(1)*(hi-lo)
bt = np.r_[beta(eh, np.sqrt(2*np.maximum(eh, 0)), kF+0*eh), beta(ep, kF+0*ep, np.sqrt(2*ep))]
e = np.r_[eh, ep]; de = np.diff(e); wt = bt*(np.r_[de, 0]+np.r_[0, de])/2
KK = lambda w: (1/(np.atleast_1d(w)[:, None]-e+0.004j)) @ wt
assert abs(KK(wr)[0].real/S0(wr).real-1) < 0.03
w = np.arange(-0.7, 0.3, 0.001); Agw = -(1/(w-sr-KK(w))).imag/pi
m = w > -0.5*wp; qpgw = w[m][np.argmax(Agw[m])]
A = cumA(w, e, wt, sr, 0.005, 1000, 0.5); qpc = w[np.argmax(A)]; d, z, _ = sat(w, A, qpc, 1.4)
win = abs(w-wr) < 0.1*wp; ww = A[win].sum()*0.001
print(f"RPA: qc/kF = {qc/kF:.4f}, lower edge of Im Sigma -2eF = {-2*eF:.5f} Ha")
print(f"RPA: Delta = {SxF+ScFr:.5f} Ha, static level = {sr:.5f} Ha")
print(f"RPA: plasmaron {wr:.5f} Ha, Z = {Zr:.4f}")
print(f"RPA: Sigma_c at plasmaron, contour {S0(wr).real:.5f} Ha, spectral {KK(wr)[0].real:.5f} Ha")
print(f"RPA: on-shell QP {on.real:.5f} Ha, |Im Sigma| {abs(on.imag):.5f} Ha; Dyson QP peak {qpgw:.3f} Ha")
print(f"RPA: Dyson separation {qpgw-wr:.3f} Ha = {(qpgw-wr)/wp:.2f} wp = {(qpgw-wr)*eV:.1f} eV")
print(f"RPA cumulant (eta {eta} Ha, sigma 0.005 Ha): QP peak {qpc:.3f} Ha")
print(f"RPA cumulant: satellite {d*wp:.3f} Ha = {d:.2f} wp = {d*wp*eV:.1f} eV below QP, weight 0.5-1.4 wp {z:.3f}")
print(f"RPA cumulant: int beta/e^2 for e < -wp/2 = {(wt/e**2)[e < -wp/2].sum():.3f}")
print(f"RPA cumulant: weight within 0.1 wp of the plasmaron {ww:.4f}, ratio to Z {ww/Zr:.3f}")
assert abs(qpc-on.real) < 0.01 and 0.85 < d < 1.05 and qpgw-wr > 1.3*wp
assert ww < Zr/4 and np.argmax(A[win]) in (0, win.sum()-1)
print("tests ok")
```

Printed output:

```
one mode: Omega = 1.0, g^2 = 0.5 (energies in units of Omega)
one mode GW: roots 0.3660 -1.3660, weights 0.7887 0.2113
one mode GW splitting 1.7321, with G0 at the QP level 1.5000
one mode exact levels [ 0.5 -0.5 -1.5 -2.5] weights [0.6065 0.3033 0.0758 0.0126]
fourth moment: GW 0.7500, exact 1.2500
cutoff 1 bosons: extreme level -1.3660, weight 0.21132, first gap 1.7321
cutoff 2 bosons: extreme level -2.6730, weight 0.02135, first gap 1.2663
cutoff 4 bosons: extreme level -5.1900, weight 0.00007, first gap 1.0190
rs = 4.0 bohr, kF = 0.47979 1/bohr, eF = 0.11510 Ha, wp = 0.21651 Ha = 5.891 eV
wp/eF = 1.8810, Sigma_x(0) = -0.30544 Ha, Sigma_x(kF) = -0.15272 Ha
PP: a = 0.32279, edge-law ratio at s = 1e-7 Ha: 0.9994
PP: hole band from -0.21651 to -0.16380 Ha, its weight 0.03067 Ha^2
PP: Delta = -0.20148 Ha, static level Sigma_x(0)-Delta = -0.10396 Ha
PP: at plasmaron Sigma_h = -0.21230 Ha, Sigma_p = -0.02743 Ha
PP: QP 0.00622 Ha, Z = 0.5499; plasmaron -0.34369 Ha, Z = 0.3983
PP: continuum weight 0.0518
PP: separation 0.34991 Ha = 1.616 wp = 9.52 eV
hole model (Gaussian sigma 0.01083 Ha): L1(cumulant - exact, no cross recoil) = 1.3e-03
  cumulant: QP 0.1564 Ha, mean plasmon number 0.8031
  cumulant: peak 0.962 wp below QP; in 0.5-1.6 wp weight 0.368, centroid 0.915 wp
  one plasmon: extreme root -0.3016 Ha, weight 0.2482
  Pauli: G2 = 0.03067 Ha^2, f = 0.8947
  flat shift per unit coupling scale: Lanczos 0.02985 Ha, formula 0.02985 Ha
  mean Omega 0.899 wp, second-order estimate of centroid 1.051 wp
  recoil, max 1 plasmons, 25 states: QP 0.1025 Ha, peak 1.868 wp below QP
    in 0.5-1.6 wp: weight 0.008, centroid 1.350 wp
  recoil, max 4 plasmons, 16688 states: QP 0.1409 Ha, peak 1.242 wp below QP
    in 0.5-1.6 wp: weight 0.366, centroid 1.150 wp
  recoil, max 5 plasmons, 96932 states: QP 0.1410 Ha, peak 1.243 wp below QP
    in 0.5-1.6 wp: weight 0.361, centroid 1.140 wp
  remaining share of the one-plasmon excess (peaks): 0.31
RPA: qc/kF = 0.9454, lower edge of Im Sigma -2eF = -0.23020 Ha
RPA: Delta = -0.20619 Ha, static level = -0.09925 Ha
RPA: plasmaron -0.34567 Ha, Z = 0.3844
RPA: Sigma_c at plasmaron, contour -0.24642 Ha, spectral -0.24487 Ha
RPA: on-shell QP 0.01346 Ha, |Im Sigma| 0.01680 Ha; Dyson QP peak 0.008 Ha
RPA: Dyson separation 0.354 Ha = 1.63 wp = 9.6 eV
RPA cumulant (eta 0.003 Ha, sigma 0.005 Ha): QP peak 0.010 Ha
RPA cumulant: satellite 0.211 Ha = 0.97 wp = 5.7 eV below QP, weight 0.5-1.4 wp 0.317
RPA cumulant: int beta/e^2 for e < -wp/2 = 0.683
RPA cumulant: weight within 0.1 wp of the plasmaron 0.0167, ratio to Z 0.044
tests ok
```
